# Why a clamped PZT plate couples less than a slender rod: a program that tests the result

```python
# Result under test: lateral clamping turns the rod coupling k33 into the plate coupling
#   kt = (k33 - a*kp) / sqrt((1 - a^2)(1 - kp^2)),
#   a  = -sqrt(2) s13 / sqrt((s11+s12) s33),  kp = -sqrt(2) d31 / sqrt((s11+s12) epsT).
# s: compliance at constant field, d: piezoelectric charge constants,
# epsT / epsS: permittivity at constant stress / strain, poling axis = 3.
# Scaled units for the algebra: s in 1e-12 m2/N, d in 1e-12 C/N, eps in 1e-12 F/m.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import epsilon_0
from scipy.linalg import eigh
from scipy.optimize import brentq

# Rough typical constants of a soft PZT ceramic
base = dict(s11=16.0, s12=-5.5, s13=-7.0, s33=19.0, d31=-170.0, d33=375.0,
            eps=1700 * epsilon_0 * 1e12)
s44, d15, eps11_rel, density = 47.0, 580.0, 1700.0, 7700.0


def compliance(m):
    return np.array([[m['s11'], m['s12'], m['s13']],
                     [m['s12'], m['s11'], m['s13']],
                     [m['s13'], m['s13'], m['s33']]])


def full_matrix(m):
    """(S1,S2,S3,D3) from (T1,T2,T3,E3)."""
    d = np.array([m['d31'], m['d31'], m['d33']])
    return np.block([[compliance(m), d[:, None]], [d[None, :], np.array([[m['eps']]])]])


def inverted(m):
    """Stiffness c, stress constants e and clamped permittivity by inversion."""
    c = np.linalg.inv(compliance(m))
    d = np.array([m['d31'], m['d31'], m['d33']])
    e = c @ d
    return c, e, m['eps'] - d @ e


def kt_definition(m):
    c, e, eps_s = inverted(m)
    c33_open = c[2, 2] + e[2]**2 / eps_s
    return e[2] / np.sqrt(c33_open * eps_s)


def rod_k(m):
    return m['d33'] / np.sqrt(m['s33'] * m['eps'])


def lateral_factors(m):
    p = m['s11'] + m['s12']
    return (-np.sqrt(2) * m['s13'] / np.sqrt(p * m['s33']),
            -np.sqrt(2) * m['d31'] / np.sqrt(p * m['eps']))


def kt_formula(m):
    a, kp = lateral_factors(m)
    return (rod_k(m) - a * kp) / np.sqrt((1 - a**2) * (1 - kp**2))


# Random stable materials: formula against matrix inversion
rng = np.random.default_rng(4)
tested = 0
while tested < 300:
    m = dict(s11=rng.uniform(8, 25), s12=rng.uniform(-9, 3), s13=rng.uniform(-12, 6),
             s33=rng.uniform(8, 25), d31=rng.uniform(-250, 150),
             d33=rng.uniform(50, 500), eps=rng.uniform(5e3, 3e4))
    scale = 1 / np.sqrt(np.diag(full_matrix(m)))
    if np.linalg.eigvalsh(full_matrix(m) * np.outer(scale, scale))[0] < 0.01:
        continue
    assert abs(kt_formula(m) - kt_definition(m)) < 1e-9
    tested += 1


# Work cycle from the unreduced equations
def state(m, fixed):
    """Unknowns T1,T2,T3,E3,S1,S2,S3,D3; 'fixed' gives four of them."""
    system = np.zeros((8, 8))
    rhs = np.zeros(8)
    system[:4, :4] = full_matrix(m)
    system[:4, 4:] = -np.eye(4)
    for row, (index, value) in enumerate(fixed.items(), start=4):
        system[row, index] = 1
        rhs[row] = value
    return np.linalg.solve(system, rhs)


def cycle_k2(m, clamped):
    sides = {4: 0.0, 5: 0.0} if clamped else {0: 0.0, 1: 0.0}
    loaded = state(m, {**sides, 2: -1.0, 3: 0.0})
    unloaded = state(m, {**sides, 2: 0.0, 7: loaded[7]})
    work_in = 0.5 * -1.0 * loaded[6]
    work_back = 0.5 * -1.0 * (loaded[6] - unloaded[6])
    return 1 - work_back / work_in


k33, kt = rod_k(base), kt_definition(base)
a, kp = lateral_factors(base)
cycle_rod, cycle_plate = cycle_k2(base, False), cycle_k2(base, True)
assert abs(cycle_rod - k33**2) < 1e-9
assert abs(cycle_plate - kt_formula(base)**2) < 1e-9

# Effective coefficients with clamped sides
p = base['s11'] + base['s12']
s_eff = base['s33'] - 2 * base['s13']**2 / p
d_eff = base['d33'] - 2 * base['s13'] * base['d31'] / p
eps_eff = base['eps'] - 2 * base['d31']**2 / p
c, e, eps_s = inverted(base)
assert abs(s_eff * c[2, 2] - 1) < 1e-10
assert abs(d_eff * c[2, 2] / e[2] - 1) < 1e-10
assert abs((eps_s + e[2]**2 / c[2, 2]) / eps_eff - 1) < 1e-10
k_only_d = d_eff / np.sqrt(base['s33'] * base['eps'])
k_d_and_s = d_eff / np.sqrt(s_eff * base['eps'])
k_only_s = base['d33'] / np.sqrt(s_eff * base['eps'])
k_only_eps = base['d33'] / np.sqrt(base['s33'] * eps_eff)

# Clamping raises the coupling when either lateral link is cut
kt_no_d31 = kt_definition({**base, 'd31': 0.0})
kt_no_s13 = kt_definition({**base, 's13': 0.0})
assert kt_no_d31 > k33 and kt_no_s13 > k33 > kt
d31_equal = brentq(lambda x: kt_definition({**base, 'd31': x}) - k33, -170, 0)
kp_equal = lateral_factors({**base, 'd31': d31_equal})[1]
assert abs(kp_equal - a * k33 / (1 + np.sqrt((1 - a**2) * (1 - k33**2)))) < 1e-8


# Free piezoelectric cylinder, electroded ends, Ritz method, SI units, no clamping assumed
def cylinder(radius, length, nr, nz):
    c_si, eps33 = c * 1e12, eps_s * 1e-12
    c44, e15 = 1e12 / s44, d15 / s44
    eps11 = eps11_rel * epsilon_0 - d15**2 / s44 * 1e-12
    x, wx = leg.leggauss(nr + 6)
    z, wz = leg.leggauss(2 * nz + 3)
    rho = np.sqrt((x + 1) / 2)[:, None]
    P = leg.legvander(x, nr - 1)
    dP = leg.legval(x, leg.legder(np.eye(nr))).T
    P_r = dP * 4 * rho / radius
    f, f_r = rho * P, (P + 4 * rho**2 * dP) / radius
    Z = leg.legvander(z, 2 * nz - 1)
    Zd = leg.legval(z, leg.legder(np.eye(2 * nz))).T * 2 / length
    even, odd, even_z, odd_z = Z[:, ::2], Z[:, 1::2], Zd[:, ::2], Zd[:, 1::2]
    bub, bub_z = odd[:, 1:] - odd[:, :-1], odd_z[:, 1:] - odd_z[:, :-1]
    w = 2 * np.pi * np.kron(wx * radius**2 / 4, wz * length / 2)[:, None]
    zero = np.zeros((len(w), nr * nz))
    Srr = np.hstack([np.kron(f_r, even), zero])
    Stt = np.hstack([np.kron(P / radius, even), zero])
    Szz = np.hstack([zero, np.kron(P, odd_z)])
    Srz = np.hstack([np.kron(f, even_z), np.kron(P_r, odd)])
    Ur = np.hstack([np.kron(f, even), zero])
    Uz = np.hstack([zero, np.kron(P, odd)])
    Er, Ez = -np.kron(P_r, bub), -np.kron(P, bub_z)
    Trr = c_si[0, 0] * Srr + c_si[0, 1] * Stt + c_si[0, 2] * Szz
    Ttt = c_si[0, 1] * Srr + c_si[0, 0] * Stt + c_si[0, 2] * Szz
    Tzz = c_si[0, 2] * (Srr + Stt) + c_si[2, 2] * Szz
    K = (Srr.T @ (w * Trr) + Stt.T @ (w * Ttt) + Szz.T @ (w * Tzz)
         + c44 * Srz.T @ (w * Srz))
    M = density * (Ur.T @ (w * Ur) + Uz.T @ (w * Uz))
    Dz = e[0] * (Srr + Stt) + e[2] * Szz
    G = Er.T @ (w * e15 * Srz) + Ez.T @ (w * Dz)
    Q = eps11 * Er.T @ (w * Er) + eps33 * Ez.T @ (w * Ez)
    K = K + G.T @ np.linalg.solve(Q, G)
    K = (K + K.T) / 2
    drive = (w * Dz).sum(axis=0) / length
    area = np.pi * radius**2
    C_clamped = eps33 * area / length
    omega2, modes = eigh(K, M)
    parts = (drive @ modes)**2 / omega2
    C_free = base['eps'] * 1e-12 * area / length
    assert abs((C_clamped + parts.sum()) / C_free - 1) < 1e-6
    return omega2, parts, C_clamped, C_free, K, M, drive


def antiresonance(k, s_short, length):
    """Half-wave frequency with the compliance at constant D."""
    return np.sqrt(1 / (density * s_short * 1e-12 * (1 - k**2))) / (2 * length)


def resonance(k, fp):
    root = brentq(lambda X: k**2 * np.sin(X) - X * np.cos(X), 0.1, np.pi / 2)
    return 2 * root * fp / np.pi


t_plate, R_plate, L_rod, R_rod = 1e-3, 15e-3, 20e-3, 1e-3
fp_plate = antiresonance(kt, s_eff, t_plate)
fs_plate = resonance(kt, fp_plate)
fp_rod = antiresonance(k33, base['s33'], L_rod)
fs_rod = resonance(k33, fp_rod)


def rod_numeric(nr, nz):
    omega2, _, C_clamped, _, K, M, drive = cylinder(R_rod, L_rod, nr, nz)
    open2 = eigh(K + np.outer(drive, drive) / C_clamped, M, eigvals_only=True)
    fs, fp = np.sqrt(omega2[0]) / (2 * np.pi), np.sqrt(open2[0]) / (2 * np.pi)
    k = np.sqrt(np.pi / 2 * fs / fp * np.tan(np.pi / 2 * (fp - fs) / fp))
    return k, fs, fp


def disc_numeric(radius, nr, nz):
    omega2, parts, C_clamped, C_free, *_ = cylinder(radius, t_plate, nr, nz)
    upper = np.sqrt(omega2) / (2 * np.pi) > 0.6 * fp_plate
    gain = parts[upper].sum()
    return np.sqrt(gain / (C_clamped + gain)), np.sqrt(parts[~upper].sum() / C_free)


k_rod_small = rod_numeric(3, 6)[0]
k_rod_num, fs_rod_num, fp_rod_num = rod_numeric(4, 8)
k_disc_small = disc_numeric(R_plate, 60, 4)[0]
k_disc_num, kp_disc_num = disc_numeric(R_plate, 72, 5)
k_disc_narrow = disc_numeric(5e-3, 32, 5)[0]
assert abs(k_rod_num - k33) < 0.005
assert abs(fs_rod_num / fs_rod - 1) < 0.01 and abs(fp_rod_num / fp_rod - 1) < 0.01
# The split of modes is blurred by edge motion, of relative order thickness/radius
assert abs(k_disc_num - kt) < 0.04
assert abs(k_rod_num - k_rod_small) < 0.002 and abs(k_disc_num - k_disc_small) < 0.01


# Inertial stress for uniform lateral strain, relative to the elastic scale
def inertia_ratio(frequency, radius):
    return density * (2 * np.pi * frequency * radius)**2 / 2 * p * 1e-12


ratio_plate, ratio_rod = inertia_ratio(fs_plate, R_plate), inertia_ratio(fs_rod, R_rod)
assert ratio_plate > 100 and ratio_rod < 0.05

# Strain budget of the clamped plate at T3 = 0
field = 1e5
driven = state(base, {4: 0.0, 5: 0.0, 2: 0.0, 3: field})
lateral_stress = driven[0] * 1e-6
strain_free = base['d33'] * field * 1e-6
strain_clamped = driven[6] * 1e-6
assert lateral_stress > 0 and abs(strain_clamped - d_eff * field * 1e-6) < 1e-9

# Sensitivity to 5 % changes of single constants
shift_t, shift_33 = {}, {}
for name in base:
    changed = [{**base, name: base[name] * q} for q in (0.95, 1.05)]
    shift_t[name] = max(abs(kt_definition(m) - kt) for m in changed)
    shift_33[name] = max(abs(rod_k(m) - k33) for m in changed)
worst_t, worst_33 = max(shift_t, key=shift_t.get), max(shift_33, key=shift_33.get)
Q_mech, coercive_field, switching_stress = 75.0, 10.0, 30.0  # rough soft-PZT values

print(f"s11, s12, s13, s33 = {base['s11']}, {base['s12']}, {base['s13']}, {base['s33']} pm2/N")
print(f"d31, d33 = {base['d31']}, {base['d33']} pC/N")
print(f"relative eps33 at constant stress = {base['eps']*1e-12/epsilon_0:.0f}")
print(f"Ritz only: s44 = {s44} pm2/N, d15 = {d15} pC/N, relative eps11 = {eps11_rel:.0f}")
print(f"density = {density:.0f} kg/m3")
print(f"s11+s12 = {p:.2f} pm2/N")
print(f"elastic link a = {a:.4f}, planar coupling kp = {kp:.4f}, a*kp = {a*kp:.4f}")
print(f"clamped-side compliance s' = {s_eff:.3f} pm2/N")
print(f"clamped-side d' = {d_eff:.2f} pC/N")
print(f"clamped-side relative eps' = {eps_eff*1e-12/epsilon_0:.1f}")
print(f"c33E = {c[2,2]*1e3:.1f} GPa, e33 = {e[2]:.2f} C/m2")
print(f"relative eps33 at constant strain = {eps_s*1e-12/epsilon_0:.1f}")
print(f"rod k33 = {k33:.4f}, plate kt = {kt:.4f}, kt/k33 = {kt/k33:.3f}")
print(f"work cycle k^2: rod {cycle_rod:.4f}, plate {cycle_plate:.4f}")
print(f"change d only: k = {k_only_d:.4f}; d and s: k = {k_d_and_s:.4f}")
print(f"change s only: k = {k_only_s:.4f}; eps only: k = {k_only_eps:.4f}")
print(f"kt if d31 = 0: {kt_no_d31:.4f}; kt if s13 = 0: {kt_no_s13:.4f}")
print(f"kt = k33 at d31 = {d31_equal:.1f} pC/N, kp = {kp_equal:.4f}")
print(f"random materials tested = {tested}")
print(f"plate thickness {t_plate*1e3:.0f} mm, radius {R_plate*1e3:.0f} mm")
print(f"plate fs = {fs_plate*1e-6:.3f} MHz, fp = {fp_plate*1e-6:.3f} MHz")
print(f"rod length {L_rod*1e3:.0f} mm, radius {R_rod*1e3:.0f} mm")
print(f"rod fs = {fs_rod*1e-3:.2f} kHz, fp = {fp_rod*1e-3:.2f} kHz")
print(f"inertial/elastic lateral stress: plate {ratio_plate:.0f}, rod {ratio_rod:.4f}")
print(f"Ritz rod: fs = {fs_rod_num*1e-3:.2f} kHz, fp = {fp_rod_num*1e-3:.2f} kHz")
print(f"Ritz rod k = {k_rod_num:.4f}, basis shift = {k_rod_num-k_rod_small:.1e}")
print(f"Ritz disc, radius 15 mm: k = {k_disc_num:.4f}, basis shift = {k_disc_num-k_disc_small:.1e}")
print(f"Ritz disc, radius 15 mm: planar coupling from lower modes = {kp_disc_num:.4f}")
print(f"Ritz disc, radius 5 mm: k = {k_disc_narrow:.4f}")
print(f"drive field = {field*1e-5:.1f} kV/cm, voltage on plate = {field*t_plate:.0f} V")
print(f"free thickness strain = {strain_free:.2f} ppm")
print(f"strain from lateral tension = {strain_clamped-strain_free:.2f} ppm")
print(f"clamped thickness strain = {strain_clamped:.2f} ppm")
print(f"lateral tension = {lateral_stress:.2f} MPa")
print(f"largest kt shift for 5 % in one constant = {shift_t[worst_t]:.3f} ({worst_t})")
print(f"largest k33 shift for 5 % in one constant = {shift_33[worst_33]:.3f} ({worst_33})")
print(f"rough mechanical Q = {Q_mech:.0f}")
print(f"plate linewidth/(fp-fs) = {fs_plate/Q_mech/(fp_plate-fs_plate):.3f}")
print(f"rod linewidth/(fp-fs) = {fs_rod/Q_mech/(fp_rod-fs_rod):.3f}")
print(f"rough coercive field = {coercive_field:.0f} kV/cm, drive/coercive = {field*1e-5/coercive_field:.2f}")
print(f"rough switching stress = {switching_stress:.0f} MPa, tension/switching = {lateral_stress/switching_stress:.3f}")
print("all assertions hold")
```

Running it gives:

```
s11, s12, s13, s33 = 16.0, -5.5, -7.0, 19.0 pm2/N
d31, d33 = -170.0, 375.0 pC/N
relative eps33 at constant stress = 1700
Ritz only: s44 = 47.0 pm2/N, d15 = 580.0 pC/N, relative eps11 = 1700
density = 7700 kg/m3
s11+s12 = 10.50 pm2/N
elastic link a = 0.7009, planar coupling kp = 0.6047, a*kp = 0.4238
clamped-side compliance s' = 9.667 pm2/N
clamped-side d' = 148.33 pC/N
clamped-side relative eps' = 1078.3
c33E = 103.4 GPa, e33 = 15.34 C/m2
relative eps33 at constant strain = 821.2
rod k33 = 0.7012, plate kt = 0.4883, kt/k33 = 0.696
work cycle k^2: rod 0.4917, plate 0.2384
change d only: k = 0.2774; d and s: k = 0.3889
change s only: k = 0.9831; eps only: k = 0.8805
kt if d31 = 0: 0.9831; kt if s13 = 0: 0.8805
kt = k33 at d31 = -91.6 pC/N, kp = 0.3258
random materials tested = 300
plate thickness 1 mm, radius 15 mm
plate fs = 1.875 MHz, fp = 2.100 MHz
rod length 20 mm, radius 1 mm
rod fs = 68.53 kHz, fp = 91.68 kHz
inertial/elastic lateral stress: plate 1262, rod 0.0075
Ritz rod: fs = 68.47 kHz, fp = 91.63 kHz
Ritz rod k = 0.7015, basis shift = 6.5e-11
Ritz disc, radius 15 mm: k = 0.4876, basis shift = -4.9e-08
Ritz disc, radius 15 mm: planar coupling from lower modes = 0.6052
Ritz disc, radius 5 mm: k = 0.4915
drive field = 1.0 kV/cm, voltage on plate = 100 V
free thickness strain = 37.50 ppm
strain from lateral tension = -22.67 ppm
clamped thickness strain = 14.83 ppm
lateral tension = 1.62 MPa
largest kt shift for 5 % in one constant = 0.062 (d33)
largest k33 shift for 5 % in one constant = 0.035 (d33)
rough mechanical Q = 75
plate linewidth/(fp-fs) = 0.111
rod linewidth/(fp-fs) = 0.039
rough coercive field = 10 kV/cm, drive/coercive = 0.10
rough switching stress = 30 MPa, tension/switching = 0.054
all assertions hold
```
